\section*{Comment on a Drude-Only Estimate of Carrier-Induced Index Change}

\section{The argument under review}

The argument concerns a phase section in a direct-gap semiconductor waveguide. Current injects electrons and holes, and the light has photon energy $E$ below the gap $E_g$. The author reasons in three steps. First, injected carriers are free charges, so they change the index through plasma dispersion. Second, a photon below the gap cannot lift an electron from the valence to the conduction band, so interband transitions play no part. Third, the Drude formula therefore gives the whole index change, and the device length follows from it.

The first step is sound. The second confuses absorption at $E$ with polarizability at $E$. A transition at a higher energy absorbs nothing at $E$, yet it is polarized by the field and contributes to the real index. The question for the author is what happens to that contribution when carriers occupy the states involved, and how large the change is beside the Drude term.

I treat equal densities $N$ of electrons and holes, each in thermal equilibrium within its own bands. The bands are isotropic and parabolic, transitions conserve wave vector, and carriers do not interact. Interactions are considered separately below. Masses $m_e,m_{hh},m_{lh}$ are in units of the free mass $m_0$.

\section{One electron, two contributions}

A single conduction electron already shows whether a blocked transition can be added to the Drude term without counting anything twice. Take two levels at $k=0$, separated by $G$ and coupled by a momentum element $p$. In units $\hbar=m_0=e=1$, with vector potential $A(t)=A_0\cos\omega t$,
\begin{equation}
H=\frac{A^2}{2}+G|c\rangle\langle c|+pA\bigl(|c\rangle\langle v|+|v\rangle\langle c|\bigr).
\end{equation}
The term $A^2/2$ gives a common phase. To first order the upper amplitude is $e^{-iGt}$, and the lower one obeys $i\dot c_v=pAe^{-iGt}$. Its driven solution is
\begin{equation}
c_v=\frac{pA_0}{2}e^{-iGt}\left[\frac{e^{-i\omega t}}{G+\omega}+\frac{e^{i\omega t}}{G-\omega}\right].
\end{equation}
The velocity is $\langle\partial H/\partial A\rangle=A+2p\,\mathrm{Re}(c_c^*c_v)$. The two fractions add to $2G/(G^2-\omega^2)$, so the velocity is $RA$ with
\begin{align}
R&=1+\frac{2p^2G}{G^2-\omega^2}\nonumber\\
&=\left(1+\frac{2p^2}{G}\right)+\frac{\omega^2 f}{G^2-\omega^2},\qquad f=\frac{2p^2}{G}. \label{split}
\end{align}
The second line uses $G/(G^2-\omega^2)=1/G+\omega^2/[G(G^2-\omega^2)]$. By second-order perturbation theory the upper band has energy $G+\tfrac12k^2+p^2k^2/G$ near $k=0$. The bracket is therefore its curvature, $1/m_e$, which is the Drude response.

The remaining term is the blocked transition. The electron in the lower level has response $1-2p^2G/(G^2-\omega^2)$. When both levels are full, the interband parts cancel, as Pauli exclusion requires. Removing the lower electron instead changes the response by
\begin{equation}
-1+\frac{2p^2G}{G^2-\omega^2}=\left(-1+\frac{2p^2}{G}\right)+\frac{\omega^2f}{G^2-\omega^2}.
\end{equation}
This is the inverse hole mass plus the same blocking term. An electron and a hole each remove one transition's contribution.

For $G=p=1$ and $\omega=0.8$, the curvature term is $3$ and the blocked term is $0.64\times2/0.36=3.556$. Direct time propagation of the driven electron gives $6.556$, their sum.

To restore units, note that the current density of one electron in volume $V$ is $-(e^2/m_0V)RA$. For time dependence $e^{-i\omega t}$ the electric field is $i\omega A$, and the current density is also $-i\omega\epsilon_0\Delta\varepsilon$ times this field, or $\epsilon_0\omega^2\Delta\varepsilon A$. Equating the two and writing $x$ for the transition energy,
\begin{equation}
\Delta\varepsilon=-\frac{K}{V}\left[\frac{1}{m_eE^2}+\frac{f}{x^2-E^2}\right],\qquad K=\frac{e^2\hbar^2}{\epsilon_0m_0}. \label{single}
\end{equation}
Both terms are negative for $E<x$.

\section{The interband weights}

The valence states come from three $p$-like orbitals with spin. Let $p_0$ be the momentum element between the $s$-like conduction orbital and the matching $p$ orbital, and let $E_p=2p_0^2/m_0$. Spin-orbit coupling splits the valence states into total angular momentum $3/2$, which holds the heavy and light holes, and $1/2$, lower by $\Delta_{so}$. The projector on $3/2$ is $\tfrac23(1+\mathbf L\cdot\mathbf S)$, because $\mathbf L\cdot\mathbf S$ equals $\tfrac12$ and $-1$ in the two groups. Its expectation value in $|X\uparrow\rangle$ is $\tfrac23$, since $\langle X|L_z|X\rangle=0$. The heavy and light holes together thus take two thirds of the weight.

For $\mathbf k$ along $z$ the heavy-hole orbital is $(X\pm iY)/\sqrt2$. Its squared elements for the three field directions are $p_0^2/2$, $p_0^2/2$ and $0$, with average $p_0^2/3$. The light holes have the other $p_0^2/3$. Each band $j=hh,lh$ therefore has the direction-averaged strength
\begin{equation}
f_j=\frac{2}{m_0x_j}\frac{p_0^2}{3}=\frac{E_p}{3x_j}.
\end{equation}
Adding the strengths at $k=0$ to the free-electron term gives the mass relation
\begin{equation}
\frac1{m_e}=1+\frac{E_p}{3}\left(\frac{2}{E_g}+\frac1{E_g+\Delta_{so}}\right), \label{mass}
\end{equation}
if more distant bands are left out. I use it to fix $E_p$ from $m_e$, and take the hole masses as inputs.

\section{The two index changes}

Summing Eq.~(\ref{single}) over occupied states, with two spins, gives
\begin{align}
\Delta\varepsilon_{pl}&=-\frac{K}{E^2}\left(\frac N{m_e}+\frac{P_{hh}}{m_{hh}}+\frac{P_{lh}}{m_{lh}}\right),\label{plasma}\\
\Delta\varepsilon_{bf}&=-K\sum_j\int_0^\infty\frac{k^2dk}{\pi^2}
\frac{(f_c+f_{hj})E_p/3}{x_j(x_j^2-E^2)},\label{fill}\\
x_j&=E_g+a_jk^2,\qquad a_j=\frac{\hbar^2}{2m_0}\left(\frac1{m_e}+\frac1{m_j}\right).
\end{align}
Here $P_{hh}+P_{lh}=N$, while $f_c$ and $f_{hj}$ are electron and hole occupations. For small changes, $\varepsilon=n^2$ gives $\Delta n=\Delta\varepsilon/(2n)$. The split-off band enters the mass relation, but its blocking is left out of Eq.~(\ref{fill}) and sized later.

The author may prefer to start from absorption. Let $\alpha_{0j}$ be the absorption without carriers due to band $j$. Filling changes the population difference from $1$ to $1-f_c-f_{hj}$, so $\Delta\alpha=-\sum_j\alpha_{0j}(f_c+f_{hj})$. The Kramers--Kronig relation is
\begin{equation}
\Delta n(E)=\frac{\hbar c}{\pi}\,\mathrm P\!\int_{E_g}^{\infty}\frac{\Delta\alpha(E')}{E'^2-E^2}\,dE'. \label{kk}
\end{equation}
Below the gap every denominator is positive and every $\Delta\alpha$ is negative, so the index falls. To recover Eq.~(\ref{fill}), use the imaginary part of $1/[x^2-(E'+i0)^2]$, which is $\pi\delta(x-E')/(2E')$. With $\rho_j$ the joint density of states including spin,
\begin{equation}
\alpha_{0j}(E')=\frac{E'}{n\hbar c}\,\frac{\pi KE_p}{6E'^2}\,\rho_j(E').
\end{equation}
Inserted in Eq.~(\ref{kk}), this gives the prefactor $-KE_p/[6nE'(E'^2-E^2)]$, which is that of Eq.~(\ref{fill}) divided by $2n$. The missing absorption at $E$ was never evidence that the integral vanishes.

\section{Where filling overtakes plasma dispersion}

For cold, dilute electrons all occupied states lie near $k=0$. Both valence bands then have $x_j=E_g$, and the electron parts have the ratio
\begin{equation}
\frac{\Delta\varepsilon_{bf}}{\Delta\varepsilon_{pl}}
=\frac{2E_p/[3E_g(E_g^2-E^2)]}{1/(m_eE^2)}
=\beta\frac{E^2}{E_g^2-E^2},\qquad \beta=\frac{2E_pm_e}{3E_g}. \label{ratio}
\end{equation}
Setting it to one gives $E^2(1+\beta)=E_g^2$, hence $E_\times=E_g/\sqrt{1+\beta}$. Multiplying Eq.~(\ref{mass}) by $m_e$ shows that $\beta<1$, so in this model the dilute electron crossover lies above $E_g/\sqrt2$.

Far below the gap the author's estimate improves: as $E\to0$ the plasma term grows as $E^{-2}$ while filling tends to a constant. The improvement is slower than this suggests, because the polarization of holes between the valence bands, sized later, stays between a fifth and a quarter of the plasma term from $0.8$ down to $0.3$ eV for the parabolic bands of the example below. Near the gap, Eq.~(\ref{ratio}) diverges, but it requires the carriers' kinetic energies to be small beside $E_g-E$. With a thermal spread the divergence disappears. At $E=E_g$ the denominator in Eq.~(\ref{fill}) is proportional to $k^2$ at small $k$, and the factor $k^2$ in the numerator cancels it.

\section{The author's device, recalculated}

I take a section at $1550$ nm, or $E=0.7999$ eV, with $E_g=0.88$ eV, $\Delta_{so}=0.25$ eV, $n=3.4$ and $T=300$ K. The masses are $m_e=0.055$, $m_{hh}=0.45$ and $m_{lh}=0.08$, and $N=10^{18}\ \mathrm{cm^{-3}}$. These are rough values in the regime of InGaAsP on InP. Equation~(\ref{mass}) gives $E_p=16.32$ eV.

The cold, dilute electron limit has $\beta=2(16.32)(0.055)/[3(0.88)]=0.680$, so
\begin{equation}
\frac{\Delta\varepsilon_{bf}}{\Delta\varepsilon_{pl}}=0.680\,\frac{0.7999^2}{0.88^2-0.7999^2}=3.23,
\qquad E_\times=\frac{0.88}{\sqrt{1.680}}=0.679\ \mathrm{eV}.
\end{equation}
At 300 K and the stated density this limit does not apply. The electron Fermi level is $56$ meV above the band edge, comparable with the detuning $E_g-E=80$ meV. The hole Fermi level lies $53$ meV inside the gap, so the two levels are separated by about $3$ meV more than $E_g$: the band edge is just past transparency and has gain at higher density. Evaluating Eqs.~(\ref{plasma}) and (\ref{fill}) for electrons and holes gives
\begin{align}
\Delta n_{pl}&=-0.0067,\\
\Delta n_{bf}&=-0.0092-0.0020=-0.0112.
\end{align}
The two terms in the second line come from electrons and holes. Holes contribute less for two reasons. An electron blocks transitions from both valence bands, while a hole blocks only those of its own band. Heavy holes also spread to larger $k$, where $x_j$ is higher. In this parabolic model the filling-to-plasma ratio is $1.67$ and the crossover for the pair plasma is $0.734$ eV; band mixing shifts both. At $0.50$ eV plasma dispersion gives $-0.0171$ and filling $-0.0045$; at $0.84$ eV they are $-0.0061$ and $-0.0158$.

Density matters too. At $1550$ nm the ratio is $0.00379/0.00201=1.9$ for $3\times10^{17}\ \mathrm{cm^{-3}}$ and $0.02626/0.02008=1.3$ for $3\times10^{18}\ \mathrm{cm^{-3}}$. Added carriers occupy higher states, whose blocked transitions lie farther from the photon energy.

A phase shift of $\pi$ needs $L=\lambda/(2|\Delta n|)$ if all the light lies in the injected material. The Drude term alone gives $1550\ \mathrm{nm}/(2\times0.006693)=116\ \mu\mathrm m$. With filling, $\Delta n=-0.0179$ and $L=43\ \mu\mathrm m$. In this two-part model the author's section would overshoot, with a phase of $2.7\pi$.

\section{An objection: the gap also shrinks}

The author could answer that carriers lower the gap, which raises the index below it. This is correct and must be sized. Without carriers, the edge contribution is Eq.~(\ref{fill}) with the sum $f_c+f_{hj}$ replaced by one and the sign reversed. Use
\begin{equation}
\frac1{x(x^2-E^2)}=\frac1{2E^2}\left[\frac1{x-E}+\frac1{x+E}-\frac2x\right].
\end{equation}
Each term has the form $k^2/(D+ak^2)=1/a-(D/a)/(D+ak^2)$. The constants cancel in the sum, and the rest integrates to $-\pi\sqrt D/(2a^{3/2})$. Thus
\begin{equation}
\varepsilon_{edge}=\sum_j\frac{KE_p}{12\pi E^2a_j^{3/2}}
\left[2\sqrt{E_g}-\sqrt{E_g-E}-\sqrt{E_g+E}\right]. \label{edge}
\end{equation}
Its derivative with respect to $E_g$ is negative because $D^{-1/2}$ is convex, so a smaller gap means a larger index.

In static screening with wave number $\kappa$, a carrier's own screening cloud lowers its energy by $C\kappa/2$, where $C=e^2/(4\pi\epsilon_0\varepsilon_s)$. An electron and a hole together lower the gap by $\delta=C\kappa$. For $\varepsilon_s=13$ the screening length is $3.6$ nm and $\delta=31$ meV. This length is shorter than the mean carrier spacing, $N^{-1/3}=10$ nm, so linear static screening gives only a rough size for the shift. A rigid shift by this amount gives $\Delta n=+0.0124$, slightly more than filling removes at the original gap.

Adding this shift to filling at the original gap would be inconsistent, however, because with a rigid shift filling must be evaluated at the reduced gap, where it is $-0.0154$. The interband total is $-0.0154+0.0124=-0.0030$, and with plasma dispersion the change is $-0.0097$.

The rigid shift also omits part of the same screening. The attraction between the electron and hole of a virtual pair weakens from $-C/r$ to $-Ce^{-\kappa r}/r$. The total lowering of the pair energy is
\begin{equation}
w(r)=\delta-\frac{C(1-e^{-\kappa r})}{r}\ge0,
\end{equation}
which vanishes as $r\to0$. To use it, replace the integral of $1/(D+ak^2)$ by the pair Green function at contact, $u(r)/(4\pi ar)$ as $r\to0$, where $au''=(D+V)u$, $u(0)=1$ and $u(\infty)=0$. For free pairs $u'(0)=-\sqrt{D/a}$, which reproduces Eq.~(\ref{edge}). Let $u_1$ and $u_2$ be the solutions before and after screening. Then $(u_2'u_1-u_1'u_2)'=-wu_1u_2/a$, and integration from zero to infinity gives
\begin{equation}
S(D)\equiv u_2'(0)-u_1'(0)=\frac1a\int_0^\infty w\,u_1u_2\,dr.
\end{equation}
The divergent parts of the two slopes cancel in this difference. The edge change is
\begin{equation}
\Delta\varepsilon=\sum_j\frac{KE_p}{12\pi a_jE^2}\bigl[S(E_g-E)+S(E_g+E)-2S(E_g)\bigr].
\end{equation}
It gives $\Delta n=+0.0059$, about half the rigid result. The total depends on how filling is treated beside it. With filling at the original gap, the net interband part is $-0.0112+0.0059=-0.0053$, smaller in size than the plasma part, and the whole change is $-0.0120$. With filling at the reduced gap, the net interband part is $-0.0154+0.0059=-0.0095$, larger than the plasma part, and the whole change is about $-0.016$. Neither choice gives the blocked transitions the same electron-hole attraction as the edge, so these two totals are not bounds; both understate filling. If the pair equation is solved with the screened attraction, the reduced gap and the factor $1-f_c-f_{hj}$ together, filling is about $-0.024$, the net interband part about $-0.018$ and the whole change about $-0.025$. That result still rests on linear static screening without exchange. The defensible claim is therefore that band filling, as a separate contribution, exceeds plasma dispersion here, while the size of the net interband change depends strongly on how interactions are treated.

\section{Other omissions and the real device}

Electron-hole attraction also strengthens the transitions that filling blocks. Multiplying each by the unscreened Sommerfeld factor, the ratio of pair contact probabilities with and without attraction, changes filling from $-0.0112$ to $-0.025$. This limiting model ignores screening by the carriers themselves. Together with the shrinkage estimates, it shows that interactions are the largest uncertainty among those estimated here. A quantitative design needs them treated together, including exchange, which is absent here.

The other index corrections estimated here are smaller. A nonparabolic conduction band, $\epsilon(1+\epsilon/\epsilon_0')=\hbar^2k^2/(2m_0m_e)$ with $\epsilon_0'=E_g/(1-m_e)^2$, changes plasma dispersion to $-0.0058$. Filling becomes $-0.0113$ if the momentum element keeps its $k=0$ value. The band mixing that bends the conduction band also changes this element away from $k=0$, which is not included here. Blocking of split-off transitions, with the split-off band taken as flat, adds about $-0.0012$. Holes can also be polarized between the heavy and light bands, which adds $-0.0016$ if both bands are parabolic. This value ignores mixing with the split-off band, which matters for holes at larger $k$, so it is only a rough size. Even if all of it is counted with the plasma term, filling remains larger by a factor $0.0112/(0.0067+0.0016)=1.35$.

At 350 K, with gap and density held fixed, filling is $-0.0107$ and the plasma term is unchanged. Heating also moves the gap. For a rough slope of $-0.4$ meV/K, a 10 K rise gives $+0.0014$ through Eq.~(\ref{edge}), opposing the injected-carrier effect.

Injected densities near $10^{18}\ \mathrm{cm^{-3}}$ and index changes of order $10^{-2}$ are realistic for such phase sections. The value of $E_p$ is low: usual values for these compounds are roughly 20 eV or more, because distant bands also affect $m_e$. At 20 eV and fixed masses, filling would scale to $-0.0112\times20/16.32=-0.0137$. Real waveguides also confine only part of the light in the injected layer. If that fraction is one half, both $\pi$ lengths roughly double. Finally, a real absorption edge has a tail below the gap, so moving closer to the gap to gain index change also costs loss, which this model does not predict.

\section{Requested revision}

The Drude formula should be presented as the intraband contribution. For this device the author should add band filling, then state how gap shrinkage and Coulomb effects are handled before quoting a length. The Drude-only estimate may be kept for photon energies far below the gap, with the omitted interband change given as its error. At $0.50$ eV, filling is still $0.0045/0.0171=26\%$ of the plasma term, and polarization of holes between the valence bands adds a comparable amount of the same sign, about $-0.004$ for parabolic bands. Gap shrinkage acts in the opposite direction, by about $+0.004$ for a rigid shift and $+0.001$ with the screened attraction. All three belong in the error. The numerical output below lists the values of the main calculation.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Wavelength: 1550 nm
Photon energy: 0.7999 eV
Gap: 0.88 eV
Split-off energy: 0.25 eV
Masses e, hh, lh: 0.055, 0.45, 0.08 m0
Background index: 3.4
Static permittivity: 13
Temperature: 300 K
Density of each carrier: 1e+18 cm^-3
Momentum energy Ep: 16.32 eV
Driven response, propagated: 6.556
Driven response, curvature part: 3
Driven response, blocked part: 3.556
Electron Fermi level above band edge: 0.05628 eV
Hole Fermi level into valence band: -0.0531 eV
Absorption 0.1 eV above gap: 6461 cm^-1
Plasma index change: -0.006693
Filling index change, electrons: -0.009158
Filling index change, holes: -0.002049
Filling index change, total: -0.01121
Filling from Kramers-Kronig: -0.01121
Filling / plasma: 1.674
Plasma + filling index change: -0.0179
Pi length, plasma only: 115.8 um
Pi length, plasma + filling: 43.3 um
Cold dilute beta: 0.6802
Cold dilute ratio, formula: 3.234
Cold dilute ratio, computed at 2 K: 3.217
Cold dilute crossover: 0.6789 eV
Example crossover: 0.7339 eV
Scan: E (eV), plasma dn, filling dn
  0.50, -0.01713, -0.00448
  0.60, -0.01190, -0.00536
  0.70, -0.00874, -0.00701
  0.75, -0.00761, -0.00852
  0.84, -0.00607, -0.01577
Scan at 1550 nm: N (cm^-3), plasma dn, filling dn
  3.0e+17, -0.00201, -0.00379
  3.0e+18, -0.02008, -0.02626
Screening length: 3.571 nm
Static gap shrinkage: 31.02 meV
Index change, rigid gap shrinkage: 0.01239
Index change, shrinkage + screened attraction: 0.005923
Plasma + filling + rigid shrinkage: -0.005509
Plasma + filling + screened shrinkage: -0.01198
Filling with rigidly reduced gap: -0.01538
Filling with unscreened Coulomb enhancement: -0.02524
Nonparabolic plasma: -0.005775
Nonparabolic filling: -0.01131
Split-off blocking: -0.001218
Intervalence index change: -0.001579
Plasma at 350 K, fixed gap: -0.006693
Filling at 350 K, fixed gap: -0.01067
Rough gap slope: -0.4 meV/K
Edge index change for 10 K heating: 0.001369
\end{verbatim}
